**Screened LMTO sets: one space, different truncations**

The program tests that, in the atomic-spheres approximation, all screened sets χ = φ(1 + oh) + φ̇h give the same energies and span the same space, provided that the screening acts only on the angular momenta of the basis and is nonsingular. Here φ and φ̇ are the radial solution at the linearization energy Eν and its energy derivative, h is the Hermitian hopping matrix, o is the diagonal mixing of φ into the tails, and p = ⟨φ̇|φ̇⟩. The model is an fcc crystal with a flat potential, sphere radius 3 bohr, and s and p orbitals. At three k-points the program asserts that the bare, localized and γ (o = 0) sets reproduce the energies and the space of orbitals built directly by matching value and slope at the sphere. It also asserts the error orders in E − Eν, near four for the full problem and near three without p, and the second-order error coefficients of h and h − hoh. The output shows a lowest energy of 0.0551 Ry from all three full sets at the first k-point, while h alone gives −0.0007 Ry in the localized set and −0.629 Ry in the bare set. Cutting the hoppings after the second shell shifts the lowest energy, computed without p, by at most 0.00094 Ry in the localized set and by up to 0.155 Ry in the γ set at the three k-points.

## Numerical check

```python
# Result under test: in the atomic-spheres approximation all screened LMTO sets
#   chi = phi (1 + o h) + phidot h   (nonsingular screening within the basis)
# span one space and give the same energies; truncating H = h - h o h + ... does not.
# Model: fcc crystal, flat potential zero, s and p orbitals, H = -Laplacian (Ry, bohr).
# w: sphere radius; Ev: linearization energy; S: structure matrix (lengths in w);
# P: potential function; alpha: screening constants; h, o, p: LMTO matrices, where
# p = <phidot|phidot>; the gamma set is the one with o = 0.
import numpy as np
from scipy.special import spherical_jn, gammaincc, gamma
from scipy.optimize import brentq
from scipy.linalg import eigh, subspace_angles
from scipy.constants import physical_constants

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
W, EV = 3.0, 0.25
LOC = np.array([0.28723, 0.02582])      # standard localizing constants, sp basis
BARE = np.zeros(2)
LV = np.array([0, 1, 1, 1])
L9 = np.array([0, 1, 1, 1, 2, 2, 2, 2, 2])
ONE = np.eye(4)


def solid(v):
    """Real solid harmonics r^l Y_L for l = 0, 1, 2."""
    x, y, z = np.moveaxis(np.asarray(v, float), -1, 0)
    c0, c1, c2 = np.sqrt(np.array([1, 3, 15]) / (4 * np.pi))
    return np.stack([c0 + 0 * x, c1 * y, c1 * z, c1 * x, c2 * x * y, c2 * y * z,
                     c2 / np.sqrt(12) * (2 * z**2 - x**2 - y**2),
                     c2 * x * z, c2 / 2 * (x**2 - y**2)], -1)


# angular quadrature and the coupling of harmonics with l'' = l + l'
ct, wt = np.polynomial.legendre.leggauss(20)
az = 2 * np.pi * np.arange(40) / 40
CT, AZ = np.meshgrid(ct, az, indexing="ij")
ST = np.sqrt(1 - CT**2)
DIRS = np.stack([ST * np.cos(AZ), ST * np.sin(AZ), CT], -1).reshape(-1, 3)
WANG = np.repeat(wt, 40) * 2 * np.pi / 40
YD = solid(DIRS)
COUP = np.einsum("n,na,nb,nc->abc", WANG, YD[:, :4], YD[:, :4], YD)
COUP = COUP * (L9[None, None, :] == LV[:, None, None] + LV[None, :, None])
COUP = COUP * (-8 * np.pi) * ((-1.0)**LV)[None, :, None]
COUP = COUP * np.where(L9 == 2, 3.0, 1.0)[None, None, :]


def couple(sums):
    return np.einsum("abc,...c->...ab", COUP, sums)


# fcc lattice in units of w; one atomic sphere fills one cell
ALAT = (16 * np.pi / 3)**(1 / 3)
PRIM = ALAT / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
REC = 2 * np.pi * np.linalg.inv(PRIM).T
VOL = abs(np.linalg.det(PRIM))
rng = np.arange(-4, 5)
INTS = np.array(np.meshgrid(rng, rng, rng)).reshape(3, -1).T
RVEC = INTS[np.any(INTS != 0, axis=1)] @ PRIM
GVEC = INTS @ REC


def structure(k, eta=1.1):
    """Bloch sum of bare structure constants by Ewald splitting."""
    k = np.atleast_2d(k)
    r = np.linalg.norm(RVEC, axis=1)[:, None]
    near = solid(RVEC) / r**(2 * L9 + 1) * gammaincc(L9 + 0.5, (eta * r)**2)
    total = np.exp(1j * k @ RVEC.T) @ near
    q = k[:, None, :] + GVEC[None]
    q2 = np.sum(q**2, -1)
    far = np.einsum("kg,kgc->kc", np.exp(-q2 / (4 * eta**2)) / q2, solid(q))
    total = total + far * np.pi**1.5 * 1j**L9 * 2.0**(2 - L9) / (
        VOL * gamma(L9 + 0.5))
    total[:, 0] -= 2 * eta / np.sqrt(np.pi) / np.sqrt(4 * np.pi)
    return couple(total)


# radial functions and potential functions
xg, wg = np.polynomial.legendre.leggauss(40)
RG, WG = W * (xg + 1) / 2, wg * W / 2


def phi(l, e, r, slope=False):
    kap = np.sqrt(e)
    norm = np.sqrt(np.sum(WG * RG**2 * spherical_jn(l, kap * RG)**2))
    f = spherical_jn(l, kap * r, derivative=slope)
    return f * (kap if slope else 1.0) / norm


def pot_loc(l, e):
    """Potential function in the localized representation (smooth at the energies used)."""
    x = np.sqrt(e) * W
    d = x * spherical_jn(l, x, derivative=True) / spherical_jn(l, x)
    num = 2 * (2 * l + 1) * (d + l + 1)
    return num / (d - l - LOC[l] * num)


def derivs(f, e, s=0.01):
    a, b, c, d, g = [f(e + n * s) for n in (-2, -1, 0, 1, 2)]
    return c, (a - 8 * b + 8 * d - g) / (12 * s), (
        -a + 16 * b - 30 * c + 16 * d - g) / (12 * s * s)


def phidot(l, e, r, slope=False):
    return derivs(lambda t: phi(l, t, r, slope), e)[1]


def radial(ev):
    q = np.array([derivs(lambda t: pot_loc(l, t), ev) for l in (0, 1)]).T
    p = np.array([np.sum(WG * RG**2 * phidot(l, ev, RG)**2) for l in (0, 1)])
    curv = q[2] / (2 * q[1])
    gam = LOC + curv / (curv * q[0] - q[1])
    return q, p, gam


def screen(s0, alpha):
    return s0 @ np.linalg.inv(ONE - alpha[LV][:, None] * s0)


def lmto(s0, rad, alpha):
    q, d = rad[0], alpha - LOC
    den = 1 - d * q[0]
    pot, slope = q[0] / den, q[1] / den**2
    o = q[2] / (2 * q[1]) + d * q[1] / den
    root = 1 / np.sqrt(slope[LV])
    h = root[:, None] * (screen(s0, alpha) - np.diag(pot[LV])) * root
    return (h + np.conj(np.swapaxes(h, -1, -2))) / 2, o[LV]


def full(h, o, p, ev):
    a = ONE + o[:, None] * h
    ham = h @ a
    ovl = a.conj().T @ a + h @ (p[LV][:, None] * h)
    return ev + eigh((ham + ham.conj().T) / 2, ovl, eigvals_only=True)


def closed(h, o):
    m = h @ np.linalg.inv(ONE + o[:, None] * h)
    return (m + np.conj(np.swapaxes(m, -1, -2))) / 2


def series(h, o, n):
    t = h
    for _ in range(n - 1):
        t = h - h @ (o[:, None] * t)
    return (t + t.conj().T) / 2


def low(m, ev=EV):
    return ev + np.linalg.eigvalsh(m)[0]


def tail_cancel(s0):
    s = screen(s0, LOC)
    s = (s + s.conj().T) / 2

    def top(e):
        pot = np.array([pot_loc(l, e) for l in (0, 1)])
        return np.linalg.eigvalsh(np.diag(pot[LV]) - s)[-1]
    return brentq(top, 1e-4, 0.7, xtol=1e-14, rtol=1e-13)


def matched(s0, ev):
    """Orbital coefficients on phi, phidot from value and slope of K and J."""
    ck, cj = [], []
    for l in (0, 1):
        m = np.array([[phi(l, ev, W), phidot(l, ev, W)],
                      [phi(l, ev, W, True), phidot(l, ev, W, True)]])
        ck.append(np.linalg.solve(m, [1, -(l + 1) / W]))
        cj.append(np.linalg.solve(m, np.array([1, l / W]) / (2 * (2 * l + 1))))
    ck, cj = np.array(ck)[LV], np.array(cj)[LV]
    return [np.diag(ck[:, i]) - cj[:, i][:, None] * s0 for i in (0, 1)]


# --- structure constants: angular projection, Ewald independence, small k
src = np.array([1.1, -0.9, 1.2])
pts = 0.4 * DIRS - src
rp = np.linalg.norm(pts, axis=1)[:, None]
tails = solid(pts)[:, :4] / rp**(2 * LV + 1)
proj = np.einsum("n,na,nb->ab", WANG, YD[:, :4], tails)
sreal = couple(solid(src) / np.linalg.norm(src)**(2 * L9 + 1))
assert np.allclose(proj, -(0.4**LV / (2 * (2 * LV + 1)))[:, None] * sreal, atol=1e-10)
UNIT = 2 * np.pi / ALAT
FRACS = np.array([0.25, 0.5, 0.7])
KPTS = UNIT * FRACS[:, None] * np.array([1, 0.5, 0.25])
S = structure(KPTS)
assert np.allclose(S, structure(KPTS, 1.25), atol=1e-8)
assert np.allclose(S, np.conj(np.swapaxes(S, 1, 2)), atol=1e-9)
ksmall = 0.3 * np.array([1, 2, 3]) / np.sqrt(14)
assert abs(tail_cancel(structure(ksmall)[0]) * W**2 / 0.09 - 1) < 0.005

# --- radial identities
for l in (0, 1):
    assert abs(np.sum(WG * RG**2 * phi(l, EV, RG) * phidot(l, EV, RG))) < 1e-7
    r0, st = 1.7, 0.02
    u, _, u2 = derivs(lambda r: r * phidot(l, EV, r), r0, st)
    assert abs(-u2 + (l * (l + 1) / r0**2 - EV) * u - r0 * phi(l, EV, r0)) < 1e-6

rad = radial(EV)
P2, GAM = rad[1], rad[2]
print(f"sphere radius w = {W:.1f} bohr, fcc lattice constant = {ALAT*W:.4f} bohr")
print(f"linearization energy Ev = {EV:.2f} Ry, flat potential = 0 Ry")
print("localized screening s,p =", LOC, " gamma s,p =", np.round(GAM, 5))
for name, al in (("bare", BARE), ("localized", LOC), ("gamma", GAM)):
    oo = lmto(S[0], rad, al)[1]
    print(f"o ({name}) s,p = {oo[0]:.4f}, {oo[1]:.4f} 1/Ry")
print(f"p = <phidot^2> s,p = {P2[0]:.5f}, {P2[1]:.5f} 1/Ry^2")

# --- same energies and same space from every set; truncations differ
print("k = t (1, 1/2, 1/4) 2pi/a; lowest-band energies in Ry")
exact = []
for t, k, s0 in zip(FRACS, KPTS, S):
    ek = tail_cancel(s0)
    exact.append(ek)
    a, b = matched(s0, EV)
    hm = a.conj().T @ b
    assert np.allclose(hm, hm.conj().T, atol=1e-6 * np.abs(hm).max())
    om = a.conj().T @ a + b.conj().T @ (P2[LV][:, None] * b)
    direct = EV + eigh((hm + hm.conj().T) / 2, om, eigvals_only=True)
    hb, ob = lmto(s0, rad, BARE)
    hl, ol = lmto(s0, rad, LOC)
    hg, og = lmto(s0, rad, GAM)
    sets = [full(x, y, P2, EV) for x, y in ((hb, ob), (hl, ol), (hg, og))]
    for e in sets:
        assert np.allclose(e, direct, atol=1e-6)
    assert np.allclose(closed(hl, ol), hg, atol=1e-7)
    wgt = np.sqrt(P2[LV])[:, None]
    space = np.vstack([a, wgt * b])
    for x, y in ((hb, ob), (hl, ol), (hg, og)):
        other = np.vstack([ONE + y[:, None] * x, wgt * x])
        assert subspace_angles(space, other).max() < 1e-5
    angle = subspace_angles(space, np.vstack([ONE + 0 * hl, wgt * hl])).max()
    assert angle > 0.01
    print(f"t={t:.2f}: free electron {k @ k / W**2:.6f}, tail cancellation {ek:.6f}")
    print(f"  directly matched orbitals {direct[0]:.6f}")
    print("  full: bare %.6f, localized %.6f, gamma %.6f" % tuple(e[0] for e in sets))
    print(f"  p dropped: {low(hg):.6f}; localized h: {low(hl):.6f}, "
          f"h-hoh: {low(series(hl, ol, 2)):.6f}")
    print(f"  bare h: {low(hb):.6f}, bare h-hoh: {low(series(hb, ob, 2)):.6f}")
    print(f"  largest angle, true space to o-dropped space: {np.degrees(angle):.2f} deg")
    if t == FRACS[0]:
        rl, rb = [np.abs(np.linalg.eigvals(y[:, None] * x)).max()
                  for x, y in ((hl, ol), (hb, ob))]
        assert rl < 1 < rb
        assert abs(low(series(hl, ol, 500)) - low(hg)) < 1e-7
        assert abs(low(hb) - low(hl)) > 0.01
        print(f"  spectral radius of o h: localized {rl:.4f}, bare {rb:.4f}")
        print("  localized series, orders 3,4,6,10: " + ", ".join(
            f"{low(series(hl, ol, n)):.6f}" for n in (3, 4, 6, 10)))
        vec = np.linalg.eigh(hg)[1][:, 0]
        og_mat = ONE + hg @ (P2[LV][:, None] * hg)
        print(f"  gamma overlap: lowest state {np.real(vec.conj() @ og_mat @ vec):.5f}, "
              f"largest eigenvalue {np.linalg.eigvalsh(og_mat)[-1]:.4f}")
        print(f"  full localized energy in eV: {sets[1][0] * RY_EV:.4f}")

# --- powers of E - Ev in the errors, at the middle k-point
errs = []
for delta in (0.10, 0.05):
    ev = exact[1] - delta
    rr = radial(ev)
    hh, oo = lmto(S[1], rr, LOC)
    errs.append([full(hh, oo, rr[1], ev)[0] - exact[1],
                 low(closed(hh, oo), ev) - exact[1]])
order = np.log2(np.abs(np.array(errs[0]) / np.array(errs[1])))
assert abs(order[0] - 4) < 0.5 and abs(order[1] - 3) < 0.5
print(f"error order in E-Ev: full {order[0]:.3f}, p dropped {order[1]:.3f}")

found, predicted = [], []
for delta in (3e-4, -3e-4):
    rr = radial(exact[1] - delta)
    hh, oo = lmto(S[1], rr, LOC)
    lam, vecs = np.linalg.eigh(hh)
    om = vecs.conj().T @ (oo[:, None] * vecs)
    e0 = low(closed(hh, oo), 0.0)
    found.append([(lam[0] - e0) / lam[0]**2,
                  (low(series(hh, oo, 2), 0.0) - e0) / lam[0]**2])
    inter = om[0, 1:] @ np.linalg.solve(np.diag(1 / lam[1:]) - om[1:, 1:], om[1:, 0])
    predicted.append([om[0, 0].real, -inter.real])
found, predicted = np.mean(found, axis=0), np.mean(predicted, axis=0)
assert np.allclose(found, predicted, rtol=0.02, atol=1e-5)
print(f"lambda^2 error coefficient of h: {found[0]:.5f}, formula {predicted[0]:.5f} 1/Ry")
print(f"same for h-hoh: {found[1]:.6f}, formula {predicted[1]:.6f} 1/Ry")

# --- range in real space, from a shifted 8 x 8 x 8 mesh
n = 8
f = (np.arange(n) + 0.5) / n
mesh = np.array(np.meshgrid(f, f, f)).reshape(3, -1).T @ REC
sm = structure(mesh)
hl, ol = lmto(sm, rad, LOC)
hg, _ = lmto(sm, rad, GAM)
smallest = np.linalg.svd(ONE + ol[:, None] * hl, compute_uv=False).min()
assert smallest > 1e-3
print(f"smallest singular value of 1 + o h on the mesh: {smallest:.4f}")


def hop(m, r):
    return np.einsum("k,kab->ab", np.exp(-1j * mesh @ r), m) / len(mesh)


shells = ALAT * np.array([[.5, .5, 0], [1, 0, 0], [1, .5, .5], [1, 1, 0]])
nl, ng = [np.array([np.linalg.norm(hop(m, r)) for r in shells]) for m in (hl, hg)]
assert nl[3] / nl[0] < ng[3] / ng[0]
print("hopping norms, shells 1-4, localized h (Ry):", " ".join(f"{x:.6f}" for x in nl))
print("hopping norms, shells 1-4, gamma H (Ry):", " ".join(f"{x:.6f}" for x in ng))
near = np.vstack([np.zeros(3), RVEC[np.linalg.norm(RVEC, axis=1) < 1.01 * ALAT]])
cut = []
for k, s0 in zip(KPTS, S):
    ref = low(lmto(s0, rad, GAM)[0])
    cl, cg = [sum(np.exp(1j * k @ r) * hop(m, r) for r in near) for m in (hl, hg)]
    cut.append([low(closed(cl, ol)) - ref, low((cg + cg.conj().T) / 2) - ref])
cut = np.array(cut)
assert np.abs(cut[:, 0]).max() < np.abs(cut[:, 1]).max()
print(f"neighbours kept in the cut: {len(near) - 1}")
print("cut error at the three k, localized h (Ry):", " ".join(f"{x:.6f}" for x in cut[:, 0]))
print("cut error at the three k, gamma H (Ry):", " ".join(f"{x:.6f}" for x in cut[:, 1]))
print("success")
```

Running it gives:

```
sphere radius w = 3.0 bohr, fcc lattice constant = 7.6766 bohr
linearization energy Ev = 0.25 Ry, flat potential = 0 Ry
localized screening s,p = [0.28723 0.02582]  gamma s,p = [0.40058 0.11257]
o (bare) s,p = -3.9474, -3.9890 1/Ry
o (localized) s,p = -1.0455, -1.6993 1/Ry
o (gamma) s,p = -0.0000, 0.0000 1/Ry
p = <phidot^2> s,p = 0.23167, 0.04667 1/Ry^2
k = t (1, 1/2, 1/4) 2pi/a; lowest-band energies in Ry
t=0.25: free electron 0.054954, tail cancellation 0.054999
  directly matched orbitals 0.055117
  full: bare 0.055117, localized 0.055117, gamma 0.055117
  p dropped: 0.053514; localized h: -0.000717, h-hoh: 0.067714
  bare h: -0.628652, bare h-hoh: 0.681914
  largest angle, true space to o-dropped space: 27.81 deg
  spectral radius of o h: localized 0.8375, bare 3.4718
  localized series, orders 3,4,6,10: 0.049396, 0.054452, 0.053525, 0.053491
  gamma overlap: lowest state 1.00827, largest eigenvalue 1.4616
  full localized energy in eV: 0.7499
t=0.50: free electron 0.219815, tail cancellation 0.225062
  directly matched orbitals 0.225062
  full: bare 0.225062, localized 0.225062, gamma 0.225062
  p dropped: 0.225060; localized h: 0.224260, h-hoh: 0.225068
  bare h: 0.222326, bare h-hoh: 0.225359
  largest angle, true space to o-dropped space: 23.04 deg
t=0.70: free electron 0.430838, tail cancellation 0.466333
  directly matched orbitals 0.466431
  full: bare 0.466432, localized 0.466432, gamma 0.466432
  p dropped: 0.467870; localized h: 0.416704, h-hoh: 0.455549
  bare h: 0.366842, bare h-hoh: 0.421023
  largest angle, true space to o-dropped space: 17.46 deg
error order in E-Ev: full 3.845, p dropped 2.916
lambda^2 error coefficient of h: -1.30407, formula -1.30407 1/Ry
same for h-hoh: -0.026430, formula -0.026429 1/Ry
smallest singular value of 1 + o h on the mesh: 0.1550
hopping norms, shells 1-4, localized h (Ry): 0.087288 0.008209 0.000295 0.000361
hopping norms, shells 1-4, gamma H (Ry): 0.422266 0.044953 0.022950 0.063195
neighbours kept in the cut: 18
cut error at the three k, localized h (Ry): -0.000708 -0.000044 0.000935
cut error at the three k, gamma H (Ry): 0.154791 -0.002765 -0.084401
success
```
